# Piezoelectric coupling to long acoustic waves in undoped monolayer MoS2: verification in Python

```python
"""Long-range piezoelectric electron-phonon vertex of an undoped D3h monolayer.

Result under test (one-cell normalization, electron charge -e):
  g = -(e*e11/(2*eps0)) * q * A(theta) * sqrt(hbar/(2*M*c*q)) / (kappa + r0*q)
  A_LA = cos(3 theta), A_TA = -sin(3 theta); hence |g| ~ sqrt(q) for r0*q << kappa.
q: wavevector, theta: its angle from the armchair axis x, e11: relaxed-ion sheet
piezoelectric coefficient, M: cell mass, c: sound speed, kappa: mean dielectric
constant of the surroundings, r0: in-plane screening length of the layer.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(4)


def directions(theta):
    longitudinal = np.array([np.cos(theta), np.sin(theta)])
    transverse = np.array([-np.sin(theta), np.cos(theta)])
    return longitudinal, transverse


# ---------- Symmetry: piezoelectric and elastic tensors ----------
def rotation(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s, 0], [s, c, 0], [0, 0, 1.0]])


group = [rotation(2*np.pi*n/3) @ np.diag([1.0, my, mz])
         for n in range(3) for my in (1, -1) for mz in (1, -1)]


def average_rank3(tensor, operations):
    return sum(np.einsum('ai,bj,ck,ijk->abc', R, R, R, tensor)
               for R in operations) / len(operations)


# Count the invariants by averaging every basis tensor symmetric in strain indices.
images = []
for i in range(3):
    for j in range(3):
        for k in range(j, 3):
            basis = np.zeros((3, 3, 3))
            basis[i, j, k] = basis[i, k, j] = 1.0
            images.append(average_rank3(basis, group).ravel())
assert np.linalg.matrix_rank(np.array(images), tol=1e-10) == 1

raw = rng.normal(size=(3, 3, 3))
raw = raw + raw.transpose(0, 2, 1)
piezo = average_rank3(raw, group)
coefficient = piezo[0, 0, 0]
assert abs(coefficient) > 1e-3
expected = np.zeros((3, 3, 3))
expected[0, 0, 0] = coefficient
expected[0, 1, 1] = expected[1, 0, 1] = expected[1, 1, 0] = -coefficient
assert np.allclose(piezo, expected, atol=1e-12)
with_inversion = group + [-R for R in group]
assert np.allclose(average_rank3(raw, with_inversion), 0, atol=1e-12)

elastic = rng.normal(size=(2, 2, 2, 2))
elastic = elastic + elastic.transpose(1, 0, 2, 3)
elastic = elastic + elastic.transpose(0, 1, 3, 2)
elastic = elastic + elastic.transpose(2, 3, 0, 1)
elastic = sum(np.einsum('ai,bj,ck,dl,ijkl->abcd', R[:2, :2], R[:2, :2],
                        R[:2, :2], R[:2, :2], elastic) for R in group) / len(group)
stiffness_seen = []
for theta in np.radians([0, 7, 31, 74, 140]):
    lon, tra = directions(theta)
    christoffel = np.einsum('ijkl,j,l->ik', elastic, lon, lon)
    assert abs(lon @ christoffel @ tra) < 1e-11
    stiffness_seen.append([lon @ christoffel @ lon, tra @ christoffel @ tra])
    for polarization, factor in ((lon, np.cos(3*theta)), (tra, -np.sin(3*theta))):
        contraction = np.einsum('ijk,i,j,k', piezo[:2, :2, :2], lon, lon, polarization)
        assert np.isclose(contraction, coefficient*factor, atol=1e-12)
assert np.ptp(np.array(stiffness_seen), axis=0).max() < 1e-11


# ---------- Electrostatics: Poisson equation in a dielectric slab ----------
def slab_potential(q, thickness, r0, eps_perp=6.0, top=1.0, bottom=1.0, q_s=0.0):
    """Mean potential for unit (sheet charge / eps0); fields decay outside."""
    cells = 200
    h = thickness/cells
    eps_parallel = 2*r0/thickness
    face = eps_perp/h
    matrix = np.diag(np.full(cells, eps_parallel*q*q*h + 2*q_s*h/thickness))
    for n in range(cells - 1):
        matrix[n, n] += face
        matrix[n+1, n+1] += face
        matrix[n, n+1] -= face
        matrix[n+1, n] -= face
    matrix[0, 0] += 1/(1/(2*face) + 1/(bottom*q))
    matrix[-1, -1] += 1/(1/(2*face) + 1/(top*q))
    return np.linalg.solve(matrix, np.full(cells, h/thickness)).mean()


def sheet_potential(q, r0, kappa=1.0, q_s=0.0):
    return 1/(2*q*(kappa + r0*q + q_s/q))


def local_exponent(q, r0, kappa=1.0):
    return 0.5 - r0*q/(kappa + r0*q)


def slab_exponent(q, r0, q_s=0.0):
    step = 1.02
    values = [p**1.5*slab_potential(p, 0.06, r0, q_s=q_s) for p in (q/step, q*step)]
    return np.log(values[1]/values[0])/(2*np.log(step))


for q in (0.01, 0.25):
    for top, bottom in ((1, 1), (1, 4)):
        for q_s in (0.0, 0.05):
            numeric = slab_potential(q, 0.06, 4.0, top=top, bottom=bottom, q_s=q_s)
            formula = sheet_potential(q, 4.0, (top + bottom)/2, q_s)
            assert abs(numeric/formula - 1) < 5e-3  # finite slab thickness
for q in (1e-4, 0.05, 0.25, 1.0):
    assert abs(slab_exponent(q, 4.0) - local_exponent(q, 4.0)) < 0.01
assert abs(slab_exponent(1e-4, 4.0, q_s=0.05) - 1.5) < 0.01

# ---------- Microscopic test: charged honeycomb lattice, atomic units ----------
bonds = np.array([rotation(2*np.pi*n/3)[:2, 0] for n in range(3)])
second_neighbours = [a - b for i, a in enumerate(bonds)
                     for j, b in enumerate(bonds) if i != j]
cell_area = 1.5*np.sqrt(3)
mass_a, mass_b, ion_charge = 2.0, 1.0, 1.0
total_mass = mass_a + mass_b
masses = np.array([mass_a, mass_a, mass_b, mass_b])


def lattice_modes(q, theta, coulomb=True):
    wave = q*directions(theta)[0]
    K = np.zeros((4, 4), complex)
    for bond in bonds:
        block = np.outer(bond, bond)
        phase = np.exp(1j*(wave @ bond))
        K[:2, :2] += block
        K[2:, 2:] += block
        K[:2, 2:] -= block*phase
        K[2:, :2] -= block*np.conj(phase)
    for vector in second_neighbours:
        block = 0.5*np.outer(vector, vector)/3*(1 - np.cos(wave @ vector))
        K[:2, :2] += block
        K[2:, 2:] += block
    if coulomb:
        source = ion_charge*np.concatenate([wave, -wave])
        K += 2*np.pi/(cell_area*q)*np.outer(source, source)
    squares, vectors = np.linalg.eigh(K/np.sqrt(np.outer(masses, masses)))
    return squares, vectors/np.sqrt(masses)[:, None]


def lattice_vertex(q, theta, mode):
    """mode 0: TA, mode 1: LA; phase set by the centre-of-mass displacement."""
    squares, vectors = lattice_modes(q, theta)
    lon, tra = directions(theta)
    polarization = (tra, lon)[mode]
    u_a, u_b = vectors[:2, mode], vectors[2:, mode]
    centre = polarization @ (mass_a*u_a + mass_b*u_b)/total_mass
    density = -1j*ion_charge*q*(lon @ (u_a - u_b))/cell_area
    omega = np.sqrt(squares[mode])
    energy = -2*np.pi/q*density*np.conj(centre)/abs(centre)/np.sqrt(2*omega)
    return energy, omega


# Piezoelectric coefficient from force balance under a static uniform strain.
strain = np.diag([1.0, 0.0])
bond_forces = sum(b*(b @ strain @ b) for b in bonds)
relative_shift = -np.linalg.solve(bonds.T @ bonds, bond_forces)
lattice_e11 = -ion_charge*relative_shift[0]/cell_area

q_test = 1e-3
worst_lattice_error = 0.0
for theta in np.radians([0, 10, 30, 47, 95, 200]):
    for mode, factor in ((0, -np.sin(3*theta)), (1, np.cos(3*theta))):
        measured, omega = lattice_vertex(q_test, theta, mode)
        scale = 2*np.pi*lattice_e11*q_test/np.sqrt(2*total_mass*omega)
        error = abs(measured + scale*factor)/scale
        worst_lattice_error = max(worst_lattice_error, error)
assert worst_lattice_error < 0.01  # corrections are of first order in q
lattice_exponents = []
for mode in (0, 1):
    low = abs(lattice_vertex(q_test, np.radians(10), mode)[0])
    high = abs(lattice_vertex(2*q_test, np.radians(10), mode)[0])
    lattice_exponents.append(np.log2(high/low))
assert np.allclose(lattice_exponents, 0.5, atol=0.01)

square_on = lattice_modes(q_test, 0.0)[0][1]
square_off = lattice_modes(q_test, 0.0, coulomb=False)[0][1]
predicted_shift = 2*np.pi*lattice_e11**2*q_test**3*cell_area/total_mass
assert abs((square_on - square_off)/predicted_shift - 1) < 0.02

# ---------- Worked example: rough values in the monolayer MoS2 regime ----------
e, hbar, eps0, kB = const.e, const.hbar, const.epsilon_0, const.k
e11 = 3.0e-10             # C/m
areal_mass = 3.0e-6       # kg/m^2
lattice_constant = 0.32   # nm
speeds = {'LA': 6500.0, 'TA': 4000.0}  # m/s
r0, thickness = 4.0, 0.6  # nm
eps_perp = 6.0
deformation = 3.0         # eV
effective_mass = 0.5*const.m_e
temperature = 10.0        # K
q0 = 0.01                 # 1/nm
area = np.sqrt(3)/2*(lattice_constant*1e-9)**2
cell_mass = areal_mass*area
strength = e11/(2*eps0)   # volts, equal in number to energy in eV


def amplitude(q, speed):
    return np.sqrt(hbar/(2*cell_mass*speed*q*1e9))*1e9  # nm


def vertex(q, speed, angular=1.0, screening=r0):
    return 1e3*strength*q*amplitude(q, speed)*abs(angular)/(1 + screening*q)  # meV


slab_value = slab_potential(q0, thickness, r0, eps_perp)
slab_vertex = 1e3*e11/eps0*q0**2*slab_value*amplitude(q0, speeds['LA'])
thickness_change = slab_vertex/vertex(q0, speeds['LA']) - 1
assert abs(thickness_change) < 0.01

# Mean-field density scale for halving the vertex, if carriers follow the wave
# quasi-statically; the check below tests only that the gas is nondegenerate.
half_density = 2*eps0*kB*temperature*q0*1e9*(1 + r0*q0)/e**2
states = 2*effective_mass/(2*np.pi*hbar**2)  # two spin-valley states
reduced_mu = np.log(half_density/(states*kB*temperature))


def occupation(x):
    return 1/(np.exp(x - reduced_mu) + 1)


number = quad(occupation, 0, 60)[0]
response = quad(lambda x: occupation(x)*(1 - occupation(x)), 0, 60)[0]
assert abs(response/number - 1) < 2e-3
q_half = e**2*half_density/(2*eps0*kB*temperature)*1e-9
ratio = slab_potential(q0, 0.06, r0, q_s=q_half)/slab_potential(q0, 0.06, r0)
assert abs(ratio - 0.5) < 2e-3

print('Lattice test, worst error / peak vertex:', f'{worst_lattice_error:.5f}')
print('Lattice test, exponents TA, LA:', *[f'{x:.4f}' for x in lattice_exponents])
print(f'Input e11: {e11*1e12:.0f} pC/m')
print(f'Input areal mass: {areal_mass*1e6:.1f} mg/m^2')
print(f'Input lattice constant: {lattice_constant:.2f} nm')
print(f'Input r0: {r0:.1f} nm; kappa: 1 (suspended)')
print(f'Input thickness: {thickness:.1f} nm; eps_perp: {eps_perp:.0f}')
print(f'Input deformation potential: {deformation:.1f} eV')
print(f'Input electron mass: {effective_mass/const.m_e:.1f} m_e')
print(f'Input temperature: {temperature:.0f} K; q: {q0:.2f} 1/nm')
print(f'Cell area: {area*1e18:.5f} nm^2; cell mass: {cell_mass:.4e} kg')
print(f'Coupling strength e*e11/(2 eps0): {strength:.3f} eV')
print(f'Wavelength at q: {2*np.pi/q0:.1f} nm; r0*q: {r0*q0:.3f}')
for name, speed in speeds.items():
    print(f'{name} speed: {speed/1000:.1f} km/s; phonon energy: '
          f'{hbar*speed*q0*1e9/e*1e3:.5f} meV')
    print(f'{name} zero-point amplitude per cell: {amplitude(q0, speed):.5f} nm')
    print(f'{name} peak |g|: sqrt law {vertex(q0, speed, screening=0):.3f} meV, '
          f'with r0 {vertex(q0, speed):.3f} meV')
for degrees in (0, 10, 20, 30):
    angle = np.radians(3*degrees)
    print(f'theta {degrees} deg, with r0: |g_LA| '
          f'{vertex(q0, speeds["LA"], np.cos(angle)):.3f} meV, |g_TA| '
          f'{vertex(q0, speeds["TA"], np.sin(angle)):.3f} meV')
for q in (0.0025, 0.01, 0.04, 0.25, 1.0):
    print(f'q {q:.4f} 1/nm, LA peak: sqrt law '
          f'{vertex(q, speeds["LA"], screening=0):.3f} meV, with r0 '
          f'{vertex(q, speeds["LA"]):.3f} meV, exponent {local_exponent(q, r0):.3f}')
print(f'Layer screening lowers |g| at q=0.01 by: {100*r0*q0/(1+r0*q0):.2f} %')
print(f'Finite thickness at fixed eps_parallel*thickness changes |g| by: {100*thickness_change:.4f} %')
for name, speed in speeds.items():
    stiffening = e11**2*q0*1e9/(2*eps0*areal_mass*speed**2*(1 + r0*q0))
    print(f'{name} peak piezoelectric speed increase: '
          f'{100*(np.sqrt(1+stiffening)-1):.4f} %')
deformation_vertex = 1e3*deformation*q0*amplitude(q0, speeds['LA'])
peak = vertex(q0, speeds['LA'])
print(f'LA deformation vertex: {deformation_vertex:.3f} meV; '
      f'ratio to piezo peak: {deformation_vertex/peak:.4f}')
print(f'LA total |g| at theta=0: {np.hypot(peak, deformation_vertex):.3f} meV')
print(f'Mean-field density scale for halving |g| at 10 K, quasi-static carriers: {half_density*1e-4:.3e} cm^-2')
for T in (10.0, 300.0):
    k_thermal = np.sqrt(2*effective_mass*kB*T)/hbar*1e-9
    print(f'Thermal electron at {T:.0f} K: k = {k_thermal:.4f} 1/nm, '
          f'backscattering r0*2k = {2*r0*k_thermal:.3f}')
print('OK')
```

Running it gives:

```
Lattice test, worst error / peak vertex: 0.00189
Lattice test, exponents TA, LA: 0.4974 0.4977
Input e11: 300 pC/m
Input areal mass: 3.0 mg/m^2
Input lattice constant: 0.32 nm
Input r0: 4.0 nm; kappa: 1 (suspended)
Input thickness: 0.6 nm; eps_perp: 6
Input deformation potential: 3.0 eV
Input electron mass: 0.5 m_e
Input temperature: 10 K; q: 0.01 1/nm
Cell area: 0.08868 nm^2; cell mass: 2.6604e-25 kg
Coupling strength e*e11/(2 eps0): 16.941 eV
Wavelength at q: 628.3 nm; r0*q: 0.040
LA speed: 6.5 km/s; phonon energy: 0.04278 meV
LA zero-point amplitude per cell: 0.05522 nm
LA peak |g|: sqrt law 9.355 meV, with r0 8.995 meV
TA speed: 4.0 km/s; phonon energy: 0.02633 meV
TA zero-point amplitude per cell: 0.07039 nm
TA peak |g|: sqrt law 11.925 meV, with r0 11.466 meV
theta 0 deg, with r0: |g_LA| 8.995 meV, |g_TA| 0.000 meV
theta 10 deg, with r0: |g_LA| 7.790 meV, |g_TA| 5.733 meV
theta 20 deg, with r0: |g_LA| 4.497 meV, |g_TA| 9.930 meV
theta 30 deg, with r0: |g_LA| 0.000 meV, |g_TA| 11.466 meV
q 0.0025 1/nm, LA peak: sqrt law 4.677 meV, with r0 4.631 meV, exponent 0.490
q 0.0100 1/nm, LA peak: sqrt law 9.355 meV, with r0 8.995 meV, exponent 0.462
q 0.0400 1/nm, LA peak: sqrt law 18.710 meV, with r0 16.129 meV, exponent 0.362
q 0.2500 1/nm, LA peak: sqrt law 46.774 meV, with r0 23.387 meV, exponent 0.000
q 1.0000 1/nm, LA peak: sqrt law 93.548 meV, with r0 18.710 meV, exponent -0.300
Layer screening lowers |g| at q=0.01 by: 3.85 %
Finite thickness at fixed eps_parallel*thickness changes |g| by: 0.0160 %
LA peak piezoelectric speed increase: 0.0193 %
TA peak piezoelectric speed increase: 0.0509 %
LA deformation vertex: 1.657 meV; ratio to piezo peak: 0.1842
LA total |g| at theta=0: 9.146 meV
Mean-field density scale for halving |g| at 10 K, quasi-static carriers: 9.905e+07 cm^-2
Thermal electron at 10 K: k = 0.1063 1/nm, backscattering r0*2k = 0.851
Thermal electron at 300 K: k = 0.5825 1/nm, backscattering r0*2k = 4.660
OK
```
